# Floor Etch Flux from Sidewall Diffusion and Desorption in Deep Holes

**The result.** A round hole of radius $a$ and depth $L\gg a$ receives a flux $\Gamma_0$ of neutral etchant at its mouth. Molecules reach the floor by free flight and by diffusion in a physisorbed layer on the sidewall, from which they also desorb. In the model below, the steady flux consumed per unit floor area is

$$J=\frac{\Gamma_0}{\dfrac12+\dfrac{L}{g+h}+\dfrac{h}{g}\dfrac{\ell T}{g+h}+\left(\dfrac{g+hC}{g+h}\right)^2\dfrac{1}{f+2s\ell T/a}},\tag{1}$$

with

$$g=\frac{8a}{3},\quad h=\frac{2s\lambda^2}{a},\quad f=\frac{\beta}{1-\beta/2},\quad \frac1{\ell^2}=\frac1{\lambda^2}+\frac{3s}{4a^2},\tag{2}$$

$T=\tanh(L/\ell)$ and $C=1/\cosh(L/\ell)$. Here $s$ is the probability that a wall impact leads to adsorption, $\beta$ the probability that a gas impact on the floor leads to reaction, and $\lambda$ the mean distance along the axis that an admolecule diffuses before desorbing. The lengths $g$ and $h$ measure conduction by gas and by surface.

Desorption competes with surface transport, but it does not by itself remove etchant from the hole. A desorbed molecule rejoins the gas; it may adsorb again, deeper or shallower, or leave through the mouth. The two channels must therefore be solved together.

**Assumptions.** The gas is collisionless and leaves every surface with a cosine distribution. The layer is dilute, so neither adsorption nor diffusion depends on coverage. The sidewall consumes nothing, and no surface current crosses the rim. Admolecules that reach the floor edge react at once; a small $\beta$ must then mean that few gas impacts on the floor stick, not that adsorbed molecules react slowly there. The floor moves slowly enough for both channels to stay steady.

## The diffusion length

Let an admolecule hop a distance $d$ at total rate $\nu e^{-E_m/kT_w}$ and desorb at rate $1/\tau=\nu e^{-E_d/kT_w}$, where $T_w$ is the wall temperature and the two attempt rates are taken equal. In two dimensions the mean square displacement is $4Dt$, and each hop adds $d^2$. Hence $D=\tfrac14d^2\nu e^{-E_m/kT_w}$ and

$$\lambda=\sqrt{D\tau}=\frac d2\exp\frac{E_d-E_m}{2kT_w}.\tag{3}$$

The probability $c(x)$ that an admolecule reaches an edge at distance $x$ before desorbing obeys $Dc''=c/\tau$, with $c(0)=1$ and $c\to0$ far away. Thus $c=e^{-x/\lambda}$, and $\int_0^\infty c\,dx=\lambda$: the edge collects what adsorbs on a strip of effective width $\lambda$. Cooling lengthens the strip because $E_d>E_m$.

## Conduction by the gas

We first need the fraction $\varphi(x)$ of the cosine emission of one cross-section that passes through another at distance $x$. Both circles lie on a sphere of radius $\rho=\sqrt{a^2+x^2/4}$ centred midway between them. Replace each disk by the spherical cap behind it; the same rays are counted. Between two points on a sphere the chord is $r=2\rho\cos\theta$, and it makes the angle $\theta$ with both normals. Cosine emission from one point therefore lands on an area $dA$ with probability

$$\frac{\cos^2\theta}{\pi r^2}\,dA=\frac{dA}{4\pi\rho^2},$$

which is uniform over the sphere. Each cap has area $A_c=2\pi\rho(\rho-x/2)$, so unit flux sends $A_c^2/(4\pi\rho^2)=\pi(\rho-x/2)^2$ from cap to cap. Division by $\pi a^2$ gives

$$\varphi(x)=\left(\sqrt{1+\frac{x^2}{4a^2}}-\frac{x}{2a}\right)^2.\tag{4}$$

With $x=2a\sinh y$ this is $e^{-2y}$, while $dx=2a\cosh y\,dy$. Therefore

$$\int_0^\infty\varphi\,dx=a\int_0^\infty(e^{-y}+e^{-3y})\,dy=\frac{4a}{3}.\tag{5}$$

The fraction of a disk's emission that lands on a wall ring between $x$ and $x+dx$ is $-\varphi'(x)\,dx$. By reciprocity, a ring emitting flux $E$ sends $\pi a^2(-\varphi')E\,dx$ through the disk. Let $z$ increase from mouth to floor. Rings above and below the section at $z$ give the net gas current per hole cross-section

$$J_g=\int_0^\infty(-\varphi')\,[E(z-x)-E(z+x)]\,dx\simeq-2E'\int_0^\infty x(-\varphi')\,dx=-gE'.\tag{6}$$

The second form expands $E$ to first order. The last integrates by parts, with $x\varphi\to0$ at large $x$, and uses (5). Molecular speed has cancelled.

Let $\Gamma(z)$ be the flux striking the wall. For slow variation $E$ and $\Gamma$ differ only by terms of order $a^2E''$, so we write

$$J_g=-g\Gamma'.\tag{7}$$

This choice also suits a short diffusion length: near the floor $E$ may change over $\lambda\ll a$, but $\Gamma$ averages the emission over distances of order $a$ and stays smoother. When $\ell$ is comparable with $a$, (7) is an approximation without a small parameter near the ends; its error is measured below.

## Two coupled channels

Let $n$ be the number of admolecules per wall area, and define $u=n/(s\tau)$. The wall then adsorbs $s\Gamma$ and desorbs $n/\tau=su$, so local equilibrium means $u=\Gamma$. The surface current per hole cross-section is

$$J_s=\frac{2\pi a}{\pi a^2}(-Dn')=-\frac{2s\lambda^2}{a}u'=-hu'.\tag{8}$$

Set $w=\Gamma-u$. Net adsorption per unit depth and hole cross-section is $(2s/a)w$. It reduces the gas current and raises the surface current:

$$g\Gamma''=\frac{2s}{a}w,\qquad hu''=-\frac{2s}{a}w.\tag{9}$$

Adding these shows that the total current $J=-g\Gamma'-hu'$ is independent of depth. Dividing each by its conductance length and subtracting gives

$$w''=\frac{2s}{a}\left(\frac1g+\frac1h\right)w=\frac{w}{\ell^2}.\tag{10}$$

Since $2s/(ag)=3s/(4a^2)$ and $2s/(ah)=1/\lambda^2$, this is the $\ell$ of (2). It is the distance over which the channels come to equilibrium with each other, and it is shorter than $\lambda$ because the gas responds too. Equation (10) also gives an identity needed later:

$$\frac{gh}{g+h}=\frac{2s\ell^2}{a}.\tag{11}$$

**Conditions at the ends.** Let $\Gamma_+$ and $\Gamma_-$ be the one-way gas fluxes down and up through a section. We take the wall flux to be their mean, $\Gamma=(\Gamma_++\Gamma_-)/2$, while $J_g=\Gamma_+-\Gamma_-$. At the mouth $\Gamma_+=\Gamma_0$ and all current is carried by gas, so $\Gamma_-=\Gamma_0-J$ and $\Gamma(0)=\Gamma_0-J/2$. At the floor $\Gamma_-=(1-\beta)\Gamma_+$, so $J_g=\beta\Gamma_+$ and $\Gamma(L)=(1-\beta/2)\Gamma_+$. The four conditions are

$$J=2[\Gamma_0-\Gamma(0)],\quad u'(0)=0,\quad J_g(L)=f\,\Gamma(L),\quad u(L)=0.\tag{12}$$

The last one states that the edge is a perfect sink.

## Solution

Integrating the total current once, with a constant $B$, gives $g\Gamma+hu=B-Jz$. Together with $\Gamma-u=w$ this yields

$$\Gamma=\frac{B-Jz+hw}{g+h},\qquad u=\frac{B-Jz-gw}{g+h}.\tag{13}$$

The condition $u'(0)=0$ requires $w'(0)=-J/g$. The solution of (10) is then

$$w=w_0\cosh\frac z\ell-\frac{J\ell}{g}\sinh\frac z\ell.\tag{14}$$

Write $w_L=w(L)$ and $\Gamma_L=\Gamma(L)$. At $z=L$ the hyperbolic functions are $1/C$ and $T/C$, so

$$w_0=Cw_L+\frac{J\ell}{g}T.\tag{15}$$

Differentiating (14) at $L$, inserting (15) and using $1-T^2=C^2$,

$$w'(L)=\frac{T}{\ell C}\left(Cw_L+\frac{J\ell T}{g}\right)-\frac{J}{gC}=\frac{Tw_L}{\ell}-\frac{JC}{g}.\tag{16}$$

Since $u(L)=0$, $w_L=\Gamma_L$. From (13), the gas current at the floor is $-g\Gamma'(L)=g[J-hw'(L)]/(g+h)$. Setting it equal to $f\Gamma_L$ and inserting (16),

$$J(g+hC)-\frac{ghT}{\ell}\Gamma_L=(g+h)f\,\Gamma_L.$$

Divide by $g+h$ and use (11) in the second term:

$$\Gamma_L=\frac{g+hC}{g+h}\,\frac{J}{f+2s\ell T/a}.\tag{17}$$

To find $\Gamma(0)$, evaluate $g\Gamma+hu=B-Jz$ at the floor, where $u=0$; this gives $B=JL+g\Gamma_L$. Then (13) and (15) give

$$\Gamma(0)=\frac{B+hw_0}{g+h}=\frac{JL+(h/g)J\ell T+(g+hC)\Gamma_L}{g+h}.\tag{18}$$

Finally $\Gamma_0=J/2+\Gamma(0)$ by (12). Inserting (17) into (18) and dividing by $J$ produces (1).

The denominator of (1) is a sum of resistances in series. The terms are the mouth, the trunk where gas and surface conduct in parallel, the transfer from gas to surface below the mouth, and the uptake at the floor. Gas impacts supply $f\Gamma_L$ of the floor flux, so the surface share is

$$\frac{J_s(L)}{J}=1-\frac{f\Gamma_L}{J}.\tag{19}$$

A numerical solution of (9) with (12) agrees with (1) to within a relative difference of $2\times10^{-5}$ in six cases. Four are those of the example below. The others have $(L,a,\lambda)=(300,50,400)$ nm with $s=0.1$, $\beta=0.3$, and $(1000,30,60)$ nm with $s=0.9$, $\beta=1$. This confirms the algebra, not the gas law (7) or the end conditions.

## Limits and failure

**No surface transport.** As $\lambda\to0$, both $h$ and $\ell$ vanish and $T\to1$. Since $1/f=1/\beta-1/2$,

$$J\to\frac{\Gamma_0}{3L/(8a)+1/\beta}.\tag{20}$$

**A short diffusion length.** For $\lambda\ll a$ at fixed $s$ and $L\gg\lambda$, we have $\ell\simeq\lambda$ and $h\ll g$. The floor term becomes $1/(f+2s\lambda/a)$, and the surface supplies approximately

$$J_s(L)\simeq\frac{2s\lambda}{a}\,\Gamma_L.\tag{21}$$

This is adsorption on a strip of width $\lambda$ and perimeter $2\pi a$, divided by the floor area. A molecule that desorbs from the strip lands on it again in its next flight only with a probability of order $\lambda/a$, so the strip simply samples the local gas flux. The molecule is not lost from the hole, however. When the hole is deep and the floor reacts weakly, many such molecules return after further flights, roughly half for $\lambda=5$ nm with the other parameters of the example below. These returns are already counted in $\Gamma_L$. The flux in (21) must be the flux $\Gamma_L$ at the bottom, itself reduced by transport from the mouth. Replacing it with $\Gamma_0$ removes the limit on supply.

**A very deep hole.** With all other parameters fixed and $L\to\infty$, the trunk dominates and $J\simeq\Gamma_0(g+h)/L$. The two channels carry equal currents far from both ends when $h=g$, that is, when

$$\lambda=\frac{2a}{\sqrt{3s}}.\tag{22}$$

**Dependence on $\lambda$.** At fixed $a$, $L$, $s$ and $\beta$, a longer $\lambda$ cannot reduce $J$. Equations (9) and (12) describe a resistor network, and $\Gamma_0J$ is the minimum, over trial fields with $u(L)=0$, of

$$2[\Gamma_0-\Gamma(0)]^2+f\Gamma_L^2+\int_0^L\left[g\Gamma'^2+hu'^2+\frac{2s}{a}(\Gamma-u)^2\right]dz.$$

Raising $h$ cannot lower this expression for any trial field, so it cannot lower the minimum.

**Failure near the mouth.** If $\lambda\to\infty$ while $L\gg a/\sqrt s$, the trunk and floor terms vanish and $\ell\to2a/\sqrt{3s}$. The denominator tends to $1/2+\ell/g=1/2+\sqrt3/(4\sqrt s)$. For $s=1$ this is 0.933, so (1) would exceed the available supply $\Gamma_0$ by about 7%. The fault lies in using a gas diffusion law and a mean wall flux within a radius or so of the mouth. The formula is meant for holes in which the trunk provides most of the resistance.

## Example: HF in a cold oxide hole

Consider HF supplied to a hole in SiO$_2$ with $a=50$ nm and $L=5000$ nm. Take $s=0.5$, $\beta=0.05$, $E_d=0.40$ eV, $E_m=0.15$ eV, $d=0.30$ nm and $\nu=10^{13}$ s$^{-1}$. These are rough model values; $s$ and $\beta$ are held fixed as the wall temperature changes. HF at 1 mTorr and 300 K outside the hole gives $\Gamma_0=p/\sqrt{2\pi mkT_g}=4.53\times10^{17}$ cm$^{-2}$ s$^{-1}$, where $m$ is the molecular mass and $T_g$ the gas temperature.

Without surface transport, (20) gives $J/\Gamma_0=1/(37.5+20)=0.0174$.

At 210 K, (3) gives $\lambda=150$ nm. Then $h=2(0.5)(150)^2/50=450$ nm, against $g=133$ nm, and $\ell=71.7$ nm. Since $L\gg\ell$, we may set $T=1$ and $C=0$. The resistances are

$$0.50+\frac{5000}{583}+\frac{450}{133}\,\frac{71.7}{583}+\left(\frac{133}{583}\right)^2\frac1{0.051+1.43}=0.50+8.58+0.41+0.04=9.53,$$

so $J/\Gamma_0=0.105$, six times the gas-only value. The surface delivers 99% of the floor flux.

Each SiO$_2$ unit takes four HF in SiO$_2+4$HF $\to$ SiF$_4+2$H$_2$O. With $N=2.21\times10^{22}$ units per cm$^3$, the supply-limited etch rate is

$$\frac{J}{4N}=\frac{4.76\times10^{16}}{4(2.21\times10^{22})}\ \text{cm/s}=5.4\ \text{nm/s}=324\ \text{nm/min}.$$

Warming the wall shortens $\lambda$:

| $T_w$ (K) | $\lambda$ (nm) | $J/\Gamma_0$ | surface share | rate (nm/min) |
|---|---|---|---|---|
| 210 | 150 | 0.105 | 0.99 | 324 |
| 240 | 63 | 0.041 | 0.97 | 126 |
| 270 | 32 | 0.029 | 0.93 | 90 |
| 300 | 19 | 0.026 | 0.88 | 81 |

The surface share at the floor does not say how the etchant travelled down the hole. At 300 K, $h$ is only 7 nm and gas carries most of the current in the trunk. Yet the surface supplies 88% at the floor, because the strip captures molecules that the weakly reactive floor would mostly reflect. The resistances show this directly. Relative to gas alone, the trunk falls only from 37.5 to 35.6, while the floor term falls from $1/f=19.5$ to 2.1. At 210 K the trunk itself falls to 8.6. By (22), equal currents in mid-hole require $\lambda=82$ nm, which (3) places at 230 K.

Treating desorption as a loss under a uniform flux $\Gamma_0$ would give $J/\Gamma_0\simeq\beta+2s\lambda/a=3.05$ at 210 K. That is three times everything that enters the mouth.

**Accuracy of the gas description.** An independent calculation follows free flight between wall rings, floor and mouth, without (7) or the gas conditions in (12). It keeps surface diffusion and treats emission from the floor as uniform. Relative to its values, (1) is high by about 1% at 210 K and by 2 to 3% at 300 K for this hole. For a depth of 500 nm at 210 K, with the other parameters unchanged, the excess is about 5%.

**Comparison with real etching.** Deep memory holes have diameters of roughly 100 nm and depths of several micrometres, and low-temperature processes can supply HF to them. The geometry and cold-wall temperature lie in that regime. The assumed HF pressure is low compared with total process pressures of roughly tens of mTorr. At 1 mTorr and 210 K the highest wall coverage is 0.07 monolayer, counting one site per $d^2$. Linear scaling to 10 mTorr would give about 0.7, where the dilute model no longer holds. Directional etching in practice also relies on ions, and real walls carry reaction products and other adsorbates. The computed rate is therefore a supply estimate, not a prediction of a measured rate.

The result depends strongly on the energy difference $E_d-E_m$, taken here as uniform. At 210 K, changing it from 0.25 to 0.20 eV lowers $J/\Gamma_0$ from 0.105 to 0.031. Changing it to 0.30 eV raises the value given by (1) to 0.56, but the trunk then provides less than half of the resistance, so this value is only a rough guide. If the change comes from raising $E_d$ to 0.45 eV rather than from lowering $E_m$, the highest wall coverage also reaches about 0.5 monolayer, where the dilute model no longer holds. A wall 10 K warmer reduces the flux by 33%. This sensitivity comes from the exponential in (3), since $h\propto\lambda^2$.

The result also depends strongly on the perfect sink at the floor edge. With $\beta=0.05$ it describes a floor to which few gas molecules stick, but on which those that stick react. Suppose instead that the floor adsorbs as readily as the wall, and that its layer reacts just slowly enough to give the same $\beta$ for gas impacts alone. Most admolecules arriving from the wall then desorb again. Including diffusion, desorption and reaction on such a floor gives $J/\Gamma_0=0.036$ at 210 K instead of 0.105. If such a floor reacts faster, the flux recovers: $J/\Gamma_0$ is about 0.07 when its admolecules react half as fast as they desorb, and about 0.09 when the two rates are equal. Most of the flux in the example therefore survives only if reaction on the floor is not much slower than desorption.

Other departures, taken one at a time at 210 K unless stated otherwise, have these effects:

- If the rim is held in equilibrium with $\Gamma_0$, so that $u(0)=\Gamma_0$, the flux rises by 10%.
- If sidewall reaction occurs at $10^{-4}$ of the desorption rate, the floor flux falls by 1.7%. At $10^{-3}$ it falls by 15% and at $10^{-2}$ by 74%, so the sidewall must be nearly inert. Wall and floor are both SiO$_2$ here, so the model takes for granted something that makes the floor far more reactive than the wall, such as ions that strike mainly the floor.
- If edge uptake is imperfect, with $u(L)=-b\,u'(L)$ and $b=50$ nm, the floor flux falls by 1.1%. At 300 K, where $\lambda$ is shorter than $b$, it falls by 10% and the surface share drops from 0.88 to 0.67.
- For an assumed wall ion flux of $10^{14}$ cm$^{-2}$ s$^{-1}$ and a desorption cross-section of $10^{-14}$ cm$^2$, ions desorb HF at $4\times10^{-4}$ of the thermal rate.

Gas collisions are negligible: the mean free path outside the hole is about $8\times10^5$ diameters. The steady treatment also holds. The layer stores $2s\tau/a$ per unit depth, hole cross-section and unit $u$, so its slowest relaxation time is below $L^2(2s\tau/a)/(g+h)=0.3$ s, while the floor needs 9 s to advance by one radius. The numerical output gives the remaining intermediate values.

## Values computed for the example and the checks

```
hole radius 50 nm, depth 5000 nm
adsorption probability 0.50, floor reaction probability 0.05
desorption energy 0.40 eV, hop barrier 0.15 eV
hop length 0.30 nm, attempt rate 1.0e+13 1/s
HF pressure 1.0 mTorr at 300 K
flux at mouth 4.534e+17 1/(cm2 s)
SiO2 formula units 2.205e+22 1/cm3, 4 HF each
gas conductance length g 133.3 nm
gas-only floor flux / mouth flux 0.01739
T 210 K: tau 3.977e-04 s, lambda 149.95 nm, h 449.73 nm, l 71.71 nm
  series terms mouth, trunk, exchange, floor: 0.5000, 8.5754, 0.4148, 0.0352; sum 9.525
  J/G0 0.10498, gain over gas only 6.036, surface share at floor 0.9921
  J 4.760e+16 1/(cm2 s), etch rate 5.397 nm/s = 323.8 nm/min
T 240 K: tau 2.510e-05 s, lambda 63.24 nm, h 79.98 nm, l 50.00 nm
  series terms mouth, trunk, exchange, floor: 0.5000, 23.4397, 0.1406, 0.3717; sum 24.452
  J/G0 0.04090, gain over gas only 2.352, surface share at floor 0.9695
  J 1.854e+16 1/(cm2 s), etch rate 2.102 nm/s = 126.1 nm/min
T 270 K: tau 2.926e-06 s, lambda 32.31 nm, h 20.88 nm, l 30.04 nm
  series terms mouth, trunk, exchange, floor: 0.5000, 32.4232, 0.0305, 1.1463; sum 34.100
  J/G0 0.02933, gain over gas only 1.686, surface share at floor 0.9320
  J 1.330e+16 1/(cm2 s), etch rate 1.507 nm/s = 90.4 nm/min
T 300 K: tau 5.245e-07 s, lambda 18.88 nm, h 7.13 nm, l 18.39 nm
  series terms mouth, trunk, exchange, floor: 0.5000, 35.5967, 0.0070, 2.1496; sum 38.253
  J/G0 0.02614, gain over gas only 1.503, surface share at floor 0.8839
  J 1.185e+16 1/(cm2 s), etch rate 1.344 nm/s = 80.6 nm/min
equal mid-hole currents: lambda 81.65 nm, T 230.3 K
desorption-as-loss estimate at 210 K, J/G0 3.049
neglected effects at 210 K:
  highest wall coverage 0.0723 monolayer
  gas mean free path / hole diameter 7.77e+05
  edge uptake length 50 nm: flux change -1.130 %
  rim fed by a covered top: flux change 10.43 %
  wall reaction 1e-4 per tau: flux change -1.70 %
  wall 10 K warmer: flux change -33.4 %
  ion-induced / thermal desorption 3.98e-04 (1e14 ions/(cm2 s), 1e-14 cm2)
  layer relaxation time 0.341 s, time to etch one radius 9.27 s
  Ed-Em 0.20 eV instead of 0.25 eV: J/G0 0.03088
  Ed-Em 0.30 eV instead of 0.25 eV: J/G0 0.56039
free flight at 210 K: J/G0 0.10387, formula error 1.07 %
free flight at 300 K: J/G0 0.02551, formula error 2.49 %
formula error, depth 500 nm at 210 K: 4.92 %
gas-only error, beta 1, L/a 20 and 100: 7.37 %, 2.51 %
largest closed-form/finite-volume difference 1.8e-05
```
